BGK AND ES-BGK TRANSPORT COEFFICIENTS: THE RESPONSE OF O₂ IN AN ASHER

1. QUESTION

O₂ fills an asher at 1 Torr and 300 K. Above the wafer the gas flows parallel to the surface. Its speed and its temperature vary with height y. Local gradients of speed and temperature are held fixed while one condition changes:

A. pressure from 1 to 2 Torr, same temperature
B. temperature from 300 to 500 K, same pressure
C. shape parameter b of the collision model from −1/2 to 0, same collision rate
D. b from −1/2 to 0, collision rate reset so that the viscosity stays
E. two rotational degrees of freedom added
F. molecules replaced by atoms of half the mass, same cross-section

For each change: do shear stress, heat flux and Prandtl number rise, fall or stay, and by what factor?

2. MODEL AND CONVENTIONS

Gas: point particles of mass m = 31.998 amu, without internal energy until change E. No body force. All results are those of this model.

v = velocity, u = mean velocity, c = v − u
n = number density, ρ = mn, θ = kT/m, p = nkT = ρθ
P_ij = m∫c_i c_j f d³v, stress σ_ij = P_ij − pδ_ij (zero trace)
q_i = (m/2)∫c² c_i f d³v

Kinetic equation:
∂f/∂t + v·∇f = ν(G − f)

The target G is a Gaussian with density n, mean velocity u and covariance
Λ_ij = (1 − b)θδ_ij + bP_ij/ρ = θδ_ij + bσ_ij/ρ.

b = 0: G is the Maxwellian f₀, and the model is BGK.
b ≠ 0: ellipsoidal model, ES-BGK.

The trace of Λ is 3θ, so collisions conserve energy as well as number and momentum.

Range of b. The eigenvalues of P_ij/ρ are positive and add up to 3θ, so each lies between 0 and 3θ. For −1/2 ≤ b < 0 each eigenvalue of Λ then exceeds (1 + 2b)θ ≥ 0. For 0 ≤ b < 1 each is at least (1 − b)θ > 0. Hence G exists for −1/2 ≤ b < 1. Below −1/2 a sufficiently elongated P_ij makes an eigenvalue negative.

Coefficients are defined by
σ_xy = −μ du_x/dy, q_y = −λ dT/dy, Pr = c_p μ/λ,
with c_p = 5k/(2m) per unit mass.

3. CHAPMAN-ENSKOG STEP

Premises: u_x(y) and T(y) vary slowly, u_y = 0, p is uniform. Write f = f₀ + f₁, with f₁ of first order in the gradients. The Euler equations then give zero time derivatives, so the left side is v_y ∂f₀/∂y at this order.

With s = du_x/dy, T′ = dT/dy and n ∝ 1/T, differentiation at fixed v gives
∂ln f₀/∂y = (c²/(2θ) − 5/2) T′/T + c_x s/θ.

Stress. Multiply the kinetic equation by m c_x c_y and integrate.
Left: the T′ term is odd in c_x and drops out. The shear term gives ρθ²s/θ = ps.
Right: G contributes bσ_xy, f contributes σ_xy.
ps = −ν(1 − b)σ_xy
μ = p/[ν(1 − b)].

Heat flux. Multiply by (m/2)c²c_y and integrate.
Left: the shear term is odd in c_x and drops out. The Maxwellian averages are ⟨c²c_y²⟩ = 5θ² and ⟨c⁴c_y²⟩ = 5·7 θ³, so the T′ term gives
(ρ/2)(5·7/2 − 5·5/2)θ² T′/T = (5/2)pθ T′/T = (5/2)(k/m)pT′.
Right: G is even in c and carries no heat flux. What remains is −νq_y.
λ = 5kp/(2mν).

Prandtl number:
Pr = 1/(1 − b).

BGK: Pr = 1. At b = −1/2: Pr = 2/3, the smallest value in the allowed range. The same 2/3 follows from the first Sonine approximation to the Boltzmann equation for elastic spherical molecules, λ = (5·3/4)(k/m)μ.

4. A SECOND ROUTE: FREE FLIGHTS

In steady flow with uniform ν, the particles now at y left their last collision a time t ago, at y − v_y t. Flight times have the density ν exp(−νt) and the mean 1/ν.

Stress: at the launch point the mean speed u_x differs by −s v_y t. Averaging m c_x c_y over the launched Gaussians gives, to first order,
σ_xy = bσ_xy − ps/ν.
Solving for σ_xy returns the μ of section 3.

Heat: a Maxwellian has (m/2)∫c²c_y² f₀ d³v = (5/2)pθ. Launch points displaced by −v_y t turn this into
q_y = −(1/ν) d[(5/2)pθ]/dy = −(5/2)(k/m)(p/ν)T′,
since p is uniform. This returns λ.

5. THE TOOL FOR REASONING: SOURCE OVER DECAY RATE

In a gas without gradients the same moments give
dσ_xy/dt = −ν(1 − b)σ_xy, dq_y/dt = −νq_y.

So each flux is a source divided by a decay rate:

shear stress: source ps, decay rate ν(1 − b)
heat flux: source (5/2)(k/m)pT′, decay rate ν

Pr is the decay rate of heat flux over that of stress. For b < 0 the target is deformed opposite to the present stress, so stress decays faster than heat flux.

For any change ask two things: what happens to the source, and what happens to the decay rate?

6. STARTING STATE

Collision rate, assumed law of the model:
ν = ν₀ (n/n₀)(T/T₀)^(1−ω) = ν₀ (p/p₀)(T/T₀)^(−ω).
The index 0 marks the starting state. Assumed parameters: ν₀ = 5 × 10⁶ 1/s, ω = 0.75.
Assumed local gradients: s = 500 1/s, T′ = 500 K/m.
Starting shape: b = −1/2.

μ = 1.78 × 10⁻⁵ Pa s
λ = 0.0173 W/(m K)
|σ_xy| = 0.00889 Pa
|q_y| = 8.66 W/m²
Pr = 2/3

Slow variation is measured by s/ν = 1.00 × 10⁻⁴ and √θ T′/(νT) = 9.31 × 10⁻⁵. Both are small against 1. Of the six changes, heating alone lowers ν. It brings the two ratios to 1.47 × 10⁻⁴ and 1.06 × 10⁻⁴, which are still small.

7. CHANGE A: DOUBLE THE PRESSURE

Reasoning. Twice the density carries twice the momentum and energy, so both sources double. Each particle also meets twice as many partners, so both decay rates double. The factors cancel. Prediction: stress, heat flux and Pr stay.

The formula μ = p/[ν(1 − b)] would suggest a doubling if ν were held. The law ν ∝ n removes it.

Calculation.
ν = 1.00 × 10⁷ 1/s
μ = 1.78 × 10⁻⁵ Pa s
λ = 0.0173 W/(m K)
The values equal those of the starting state.

What does respond is the speed of adjustment. The momentum balance ρ ∂u_x/∂t = μ ∂²u_x/∂y² has the diffusivity μ/ρ. With μ fixed and ρ doubled it halves, from 0.0104 to 0.00520 m²/s. A shear disturbance needs twice the time to spread over a given distance.

8. CHANGE B: HEAT THE GAS

Reasoning. At fixed p and fixed gradients both sources stay. The gas thins out, and ν falls as T^(−ω). Slower decay means larger fluxes. Both rise by the same factor, so Pr stays. Since ω < 1, the rise is smaller than that of T itself, which is 2/3.

Calculation.
factor = (T/T₀)^ω = 1.47
μ = 2.61 × 10⁻⁵ Pa s
λ = 0.0254 W/(m K)
|q_y| = 12.7 W/m²
Both fluxes rise by 46.7 %.

Variant: heat a sealed volume, so that n stays and p rises as T. Sources now grow as T, decay rates as T^(1−ω). The quotient is again T^ω. In this model μ and λ depend on temperature, whichever of the two paths is taken.

9. CHANGE C: b FROM −1/2 TO 0 AT FIXED ν

Reasoning. Neither source contains b. The decay rate of heat flux does not contain it either: heat flux stays. The decay rate of stress drops from 3ν/2 to ν: stress rises by 3/2. Pr rises by the same factor, from 2/3 to 1.

Calculation.
μ = 2.67 × 10⁻⁵ Pa s
|σ_xy| = 0.0133 Pa
λ = 0.0173 W/(m K), as before
Pr = 1.00

10. CHANGE D: b FROM −1/2 TO 0 AT FIXED VISCOSITY

Reasoning. Keeping μ means keeping the decay rate of stress at 3ν₀/2. With b = 0 this requires ν = 3ν₀/2. Heat flux now decays at that higher rate as well, so it falls to 2/3. Stress stays, and Pr rises from 2/3 to 1.

Calculation.
ν = 7.50 × 10⁶ 1/s
μ = 1.78 × 10⁻⁵ Pa s, as at the start
λ = 0.0115 W/(m K)
|q_y| = 5.77 W/m², a loss of 33.3 %

C and D make the same change of b. The quantity held fixed decides which flux carries the error in Pr: stress in C, heat flux in D.

11. CHANGE E: ADD ROTATION

Each molecule now also carries a rotational energy ε of two quadratic degrees of freedom. The target becomes G·exp(−ε/kT)/(kT), and T is defined by the total energy, 5kT/2 per molecule. In Λ_ij = θδ_ij + bσ_ij/ρ, σ_ij is now the part of P_ij with zero trace. The state is taken close enough to equilibrium for Λ to be positive definite. ν is unchanged.

Reasoning. Rotation carries no momentum, so stress stays. It does carry energy, so the source of heat flux grows while the decay rate stays. Heat flux should rise in proportion to c_p, from 5k/(2m) to 7k/(2m), hence by 7/5. Pr contains c_p/λ and stays.

Calculation. The heat flux is now q_y = ∫(mc²/2 + ε)c_y f, integrated over v and ε. The bracket in ∂ln f₀/∂y gains the term ε/(kT) − 1. Its product with the translational energy averages to zero. With ε it gives
⟨ε(ε/(kT) − 1)⟩ = 2kT − kT = kT.
The added source is n·kT·θ·T′/T = (k/m)pT′. The product of ε with the old bracket vanishes, because ⟨c_y²(c²/(2θ) − 5/2)⟩ = 0. Together:
λ = 7kp/(2mν) = 0.0243 W/(m K)
|q_y| = 12.1 W/m²
Pr = (7k/(2m))μ/λ = 1/(1 − b) = 2/3, as before.

12. CHANGE F: HALVE THE MASS

Model atoms of mass m/2 replace the molecules, again without internal energy. Pressure, temperature and b stay, hence n stays. The cross-section is assumed to be the same, so ν follows the thermal speed and scales as m^(−1/2).

Reasoning. ν rises by √2. The source of stress, ps, does not contain m, so stress falls by √2. The source of heat flux contains 1/m and doubles. Divided by √2 it leaves a rise by √2. The two fluxes move in opposite directions. Since c_p per unit mass doubles too, Pr stays.

Calculation.
μ = 1.26 × 10⁻⁵ Pa s, a change of −29.3 %
λ = 0.0245 W/(m K), a change of 41.4 %
Pr = 0.667

13. SUMMARY

Stress and heat flux as factors relative to the starting state, Pr as its value:

change | stress | heat flux | Pr
A, pressure doubled | 1.00 | 1.00 | 0.667
B, gas heated | 1.47 | 1.47 | 0.667
C, b to 0, ν held | 1.50 | 1 | 1.00
D, b to 0, μ held | 1.00 | 0.667 | 1.00
E, rotation added | 1 | 1.40 | 0.667
F, mass halved | 0.707 | 1.41 | 0.667

Pr responds to b alone among these changes.

14. TWO CHANGES TOGETHER

Heating and rotation (B with E). The two act on different factors of λ = 7kp/(2mν): rotation on the 7, heating on ν. The factors multiply:
(7/5)(T/T₀)^ω = 2.05.
The stress factor is that of heating alone.

Can heating repair change D? There the heat flux fell to 2/3. Heating must supply a factor 3/2:
(T/T₀)^ω = 3/2, so T = T₀(3/2)^(1/ω) = 515 K.
At this temperature the heat flux at the same gradient is back at its starting value. The stress, which D had left alone, has risen by 3/2. Temperature moves both coefficients by one factor and cannot change their ratio. Restoring both fluxes at once requires Pr = 2/3, hence b = −1/2.